**Friedel-adjusted screening and friction for a slow ion**

The program finds the length $L$ of the electron potential energy $-(Z/r)e^{-r/L}$ for which the absolute phase shifts $\delta_l$ at the Fermi wave number $k_F$ displace $Z$ electrons. It then computes the friction coefficient $Q=nk_F\sigma_{tr}$, where $n$ is the electron density and $\sigma_{tr}$ the transport cross-section. It asserts agreement of the s-wave phase with the variable-phase equation, and of the smoothed phases for $l=0,1,2$ with level counts from box diagonalization. Further assertions cover the slope of the Friedel sum, the weak-charge Thomas-Fermi limit, the angular integral for $\sigma_{tr}$, the displaced-Fermi-sphere force and its low-speed limit, and unscreened Coulomb scattering in the nuclear routine. For 10 keV nitrogen in a uniform-gas model of tungsten, the Friedel length is 0.575 bohr and the electronic stopping is 126 eV/nm. The Thomas-Fermi length is 0.814 bohr; it displaces 11.67 electrons instead of 7 and gives 113 eV/nm. The table for other ion charges shows that the difference in friction between the Thomas-Fermi and Friedel lengths has neither a fixed sign nor a fixed size. It compares two model screening lengths and doesn't measure the error of either.

## Numerical check

```python
"""
Friction on a slow ion in a uniform electron gas.

Result under test: choose the length L in V(r) = -(Z/r) exp(-r/L) so that
(2/pi) sum_l (2l+1) delta_l(kF) = Z, using absolute phase shifts delta_l.
The low-speed opposing force is Q v, where
Q = n kF sigma_tr(kF), n = kF^3/(3 pi^2).
The Thomas-Fermi length sqrt(pi/(4 kF)) is its weak-charge limit.
Z: ion charge; kF: Fermi wave number; sigma_tr: transport cross-section.
Hartree atomic units are used internally.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import eval_legendre, spherical_jn, spherical_yn

PI = np.pi
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
FORCE_EV_NM = HARTREE_EV / BOHR_NM
MASS_U = const.atomic_mass / const.electron_mass
LMAX = 16

x_grid = np.linspace(np.log(1e-4), np.log(18.0), 5001)
step = x_grid[1] - x_grid[0]
radius = np.exp(x_grid)
free_phase_cache = {}


def radial_solution(k, lmax, charge, length, shape=0.0):
    """Continuous phase at the outer radius and unit-amplitude waves."""
    kk = np.atleast_1d(k).astype(float)[None, :, None]
    ll = np.arange(lmax + 1)[None, None, :]
    rr = radius[:, None, None]
    s = rr / length
    r_times_v = -charge * (1 + shape * s) * np.exp(-s)
    g = (ll + 0.5)**2 + 2 * rr * r_times_v - (kk * rr)**2
    damp = 1 - step**2 * g / 12
    factor = 2 + step**2 * g / damp
    w = np.empty_like(factor)
    w[0] = damp[0] * (1 - charge * radius[0] / (ll[0] + 1))
    w[1] = (damp[1] * np.exp((ll[0] + 0.5) * step)
            * (1 - charge * radius[1] / (ll[0] + 1)))
    for i in range(1, len(radius) - 1):
        w[i + 1] = factor[i] * w[i] - w[i - 1]
    nodes = np.sum(np.signbit(w[1:]) != np.signbit(w[:-1]), axis=0)
    u = np.sqrt(rr) * w / damp
    z1, z2 = kk[0] * radius[-21], kk[0] * radius[-1]
    j1, j2 = z1 * spherical_jn(ll[0], z1), z2 * spherical_jn(ll[0], z2)
    c1, c2 = -z1 * spherical_yn(ll[0], z1), -z2 * spherical_yn(ll[0], z2)
    det = j1 * c2 - j2 * c1
    a = (u[-21] * c2 - u[-1] * c1) / det
    b = (j1 * u[-1] - j2 * u[-21]) / det
    phase = PI * nodes + np.mod(np.arctan2(u[-1], a * c2 - b * j2), PI)
    return phase, u / np.hypot(a, b)


def phase_shifts(k, charge, length, lmax=LMAX, shape=0.0):
    k = np.atleast_1d(k).astype(float)
    key = (k.tobytes(), lmax)
    if key not in free_phase_cache:
        free_phase_cache[key] = radial_solution(k, lmax, 0.0, 1.0)[0]
    phase = radial_solution(k, lmax, charge, length, shape)[0]
    return phase - free_phase_cache[key]


def displaced_charge(delta):
    return 2 / PI * np.sum((2 * np.arange(len(delta)) + 1) * delta)


def transport_section(k, delta):
    next_delta = np.append(delta[1:], 0.0)
    weights = np.arange(len(delta)) + 1
    return 4 * PI / k**2 * np.sum(weights * np.sin(delta - next_delta)**2)


def friction(k, delta):
    return k**4 / (3 * PI**2) * transport_section(k, delta)


def friedel_length(charge, k, shape=0.0):
    def excess(length):
        delta = phase_shifts(k, charge, length, shape=shape)[0]
        return displaced_charge(delta) - charge
    return brentq(excess, 0.15, 2.0, xtol=1e-10)


def tf_length(k):
    return np.sqrt(PI / (4 * k))


def born_section(k, charge, length):
    ratio = 4 * k**2 * length**2
    return (2 * PI * charge**2 / k**4
            * (np.log1p(ratio) - ratio / (1 + ratio)))


def shell_drag(speed, k, section_function):
    t, weight = np.polynomial.legendre.leggauss(24)
    u = k + speed * t
    mu0 = (k**2 - u**2 - speed**2) / (2 * u * speed)
    integrand = u**4 * section_function(u) * (1 - mu0**2)
    return speed * np.sum(weight * integrand) / (4 * PI**2)


# Rough tungsten parameters and the chosen nitrogen ion.
lattice_nm, valence = 0.316, 6
z_ion, z_host = 7, 74
mass_ion, mass_host = 14.0, 183.8
energy_kev = 10.0
atom_density_nm = 2 / lattice_nm**3
electron_density = valence * atom_density_nm * BOHR_NM**3
kf = (3 * PI**2 * electron_density)**(1 / 3)
rs = (3 / (4 * PI * electron_density))**(1 / 3)
fermi_energy = kf**2 / 2
energy_au = energy_kev * 1000 / HARTREE_EV
speed = np.sqrt(2 * energy_au / (mass_ion * MASS_U))

length_f = friedel_length(z_ion, kf)
length_tf = tf_length(kf)
delta_f = phase_shifts(kf, z_ion, length_f)[0]
delta_tf = phase_shifts(kf, z_ion, length_tf)[0]
q_f, q_tf = friction(kf, delta_f), friction(kf, delta_tf)
assert abs(displaced_charge(delta_f) - z_ion) < 1e-6
last_term = 2 / PI * (2 * LMAX + 1) * abs(delta_f[-1])
assert last_term < 1e-3

# Independent absolute s-wave phase from the variable-phase equation.
r_start = 1e-5
variable = solve_ivp(
    lambda r, d: 2 * z_ion * np.exp(-r / length_f) / (r * kf)
    * np.sin(kf * r + d)**2,
    (r_start, radius[-1]), [z_ion * kf * r_start**2],
    method="DOP853", rtol=1e-10, atol=1e-13)
assert variable.success
phase_error = abs(variable.y[0, -1] - delta_f[0])
assert phase_error < 1e-5

# Excess levels in a large box test the phase rule, bound states included.
temperature = 0.05
t, weight = np.polynomial.legendre.leggauss(60)
t, weight = 12 * t, 12 * weight
thermal_k = np.sqrt(2 * (fermi_energy + temperature * t))
thermal_delta = phase_shifts(thermal_k, z_ion, length_f, lmax=2)
smoothed = np.sum((weight / (4 * np.cosh(t / 2)**2))[:, None]
                  * thermal_delta / PI, axis=0)
box_step = 0.01
box_r = box_step * np.arange(1, 6000)
off_diagonal = np.full(len(box_r) - 1, -0.5 / box_step**2)
box_excess, bound_counts = [], []
for l in range(3):
    diagonal = 1 / box_step**2 + l * (l + 1) / (2 * box_r**2)
    attraction = -z_ion / box_r * np.exp(-box_r / length_f)
    totals = []
    for potential in (attraction, 0.0):
        levels = eigh_tridiagonal(
            diagonal + potential, off_diagonal, eigvals_only=True,
            select="v", select_range=(-40.0, fermi_energy + 1.0))
        occupation = 1 / (np.exp((levels - fermi_energy) / temperature) + 1)
        totals.append(np.sum(occupation))
        if len(totals) == 1:
            bound_counts.append(int(np.sum(levels < 0)))
    box_excess.append(totals[0] - totals[1])
box_error = np.max(np.abs(np.array(box_excess) - smoothed))
# The finite-difference Coulomb cusp limits this comparison.
assert box_error < 4e-3

# Positive derivative of the displaced charge with screening length.
waves = radial_solution(kf, LMAX, z_ion, length_f)[1][:, 0, :]
overlap = step * np.sum(
    waves**2 * (radius * np.exp(-radius / length_f))[:, None], axis=0)
slope = displaced_charge(2 * z_ion / (kf * length_f**2) * overlap)
dl = 1e-4
finite_slope = (
    displaced_charge(phase_shifts(kf, z_ion, length_f + dl)[0])
    - displaced_charge(phase_shifts(kf, z_ion, length_f - dl)[0])) / (2 * dl)
assert slope > 0 and abs(slope / finite_slope - 1) < 1e-4

# Thomas-Fermi screening is the weak-charge limit of the numerical root.
deviation_1 = friedel_length(0.01, kf) / length_tf - 1
deviation_2 = friedel_length(0.02, kf) / length_tf - 1
assert abs(deviation_1) < 0.01
assert abs(deviation_2 / deviation_1 - 2) < 0.1

# Averaging opposite charges removes the odd correction to the Born limit.
weak_sections = [
    transport_section(kf, phase_shifts(kf, charge, length_tf)[0])
    for charge in (0.01, -0.01)]
assert abs(np.mean(weak_sections)
           / born_section(kf, 0.01, length_tf) - 1) < 1e-3
q_born = kf**4 * born_section(kf, z_ion, length_tf) / (3 * PI**2)

# Transport cross-section directly from the scattering amplitude.
mu, mu_weight = np.polynomial.legendre.leggauss(80)
amplitude = sum((2 * l + 1) * np.exp(1j * delta_f[l])
                * np.sin(delta_f[l]) * eval_legendre(l, mu)
                for l in range(LMAX + 1)) / kf
angular = 2 * PI * np.sum(mu_weight * np.abs(amplitude)**2 * (1 - mu))
assert abs(angular / transport_section(kf, delta_f) - 1) < 1e-9


# Full Fermi-sphere quadrature versus the reduced shell integral.
def trial_section(u):
    return 1 / (1 + u**2)**2


k_nodes = kf * (mu + 1) / 2
k_weight = kf * mu_weight / 2
k2, mu2 = k_nodes[:, None], mu[None, :]
relative = np.sqrt(k2**2 + speed**2 - 2 * k2 * speed * mu2)
sphere_force = -np.sum(
    k_weight[:, None] * mu_weight[None, :] * k2**2 * relative
    * (k2 * mu2 - speed) * trial_section(relative)) / (2 * PI**2)
assert abs(sphere_force / shell_drag(speed, kf, trial_section) - 1) < 1e-4


def ion_section(u):
    shifts = phase_shifts(u, z_ion, length_f)
    return np.array([transport_section(k, d) for k, d in zip(u, shifts)])


small_speed = 0.01
assert abs(shell_drag(small_speed, kf, ion_section)
           / (q_f * small_speed) - 1) < 2e-3
finite_force = shell_drag(speed, kf, ion_section)

# Another one-parameter shape and changed electron densities.
length_shape = friedel_length(z_ion, kf, shape=0.5)
delta_shape = phase_shifts(kf, z_ion, length_shape, shape=0.5)[0]
q_shape = friction(kf, delta_shape)
density_results = []
for density_factor in (0.5, 1.5):
    k_changed = kf * density_factor**(1 / 3)
    length_changed = friedel_length(z_ion, k_changed)
    delta_changed = phase_shifts(k_changed, z_ion, length_changed)[0]
    density_results.append((density_factor,
                            friction(k_changed, delta_changed)))


# Classical nuclear scattering in the universal screened potential.
def universal_screen(x):
    return (0.1818 * np.exp(-3.2 * x) + 0.5099 * np.exp(-0.9423 * x)
            + 0.2802 * np.exp(-0.4028 * x)
            + 0.02817 * np.exp(-0.2016 * x))


def nuclear_scattering(epsilon, screen):
    closest = brentq(lambda x: x - screen(x) / epsilon, 1e-6, 1e3)
    x0 = closest + np.geomspace(1e-5, 50.0, 700)
    p_squared = 1 - screen(x0) / (x0 * epsilon)
    s = (mu + 1) / 2
    inverse = 1 - s**2
    inside = (1 - screen(x0[:, None] / inverse) * inverse
              / (x0[:, None] * epsilon)
              - p_squared[:, None] * inverse**2)
    integral = np.sum(mu_weight / 2 * 2 * s / np.sqrt(inside), axis=1)
    angle = PI - 2 * np.sqrt(p_squared) * integral
    return x0**2 * p_squared, np.sin(angle / 2)**2


nuclear_length = 0.8854 / (z_ion**0.23 + z_host**0.23)
epsilon = (energy_au * nuclear_length * mass_host
           / ((mass_ion + mass_host) * z_ion * z_host))
b2, coulomb = nuclear_scattering(epsilon, lambda x: 1.0 + 0 * x)
assert np.max(np.abs(coulomb - 1 / (1 + 4 * epsilon**2 * b2))) < 1e-6
b2, screened = nuclear_scattering(epsilon, universal_screen)
reduced_nuclear = epsilon * np.sum(
    (screened[1:] + screened[:-1]) * np.diff(b2) / 2)
nuclear_force = (atom_density_nm * BOHR_NM**3 * 4 * PI * nuclear_length
                 * z_ion * z_host * mass_ion / (mass_ion + mass_host)
                 * reduced_nuclear)

stopping_f = q_f * speed * FORCE_EV_NM
stopping_tf = q_tf * speed * FORCE_EV_NM
print(f"W lattice constant, rough input: {lattice_nm:.3f} nm")
print(f"valence electrons per W atom: {valence}")
print(f"atomic density: {atom_density_nm:.2f} nm^-3")
print(f"electron density: {electron_density:.5f} bohr^-3")
print(f"density radius rs: {rs:.4f} bohr")
print(f"Fermi wave number: {kf:.4f} bohr^-1")
print(f"Fermi energy: {fermi_energy * HARTREE_EV:.2f} eV")
print(f"N ion energy: {energy_kev:.1f} keV; mass: {mass_ion:.1f} u")
print(f"N ion speed: {speed:.4f} a.u.; v/vF: {speed / kf:.4f}")
print(f"Friedel length: {length_f:.5f} bohr = {length_f*BOHR_NM:.5f} nm")
print(f"TF length: {length_tf:.5f} bohr = {length_tf*BOHR_NM:.5f} nm")
print(f"Friedel sum at Friedel length: {displaced_charge(delta_f):.5f} e")
print(f"Friedel sum at TF length: {displaced_charge(delta_tf):.5f} e")
print("l; Friedel phase (rad); its charge (e); TF phase (rad)")
for l in range(6):
    part = 2 / PI * (2 * l + 1) * delta_f[l]
    print(f"{l}; {delta_f[l]:.5f}; {part:.5f}; {delta_tf[l]:.5f}")
print(f"bound radial levels for l=0,1,2: {bound_counts}")
print(f"last retained Friedel term, l={LMAX}: {last_term:.2e} e")
print(f"variable-phase difference, l=0: {phase_error:.2e} rad")
print("smoothed excess states per spin and m: l; box; phase")
for l in range(3):
    print(f"{l}; {box_excess[l]:.5f}; {smoothed[l]:.5f}")
print(f"Friedel-sum slope: {slope:.4f} e/bohr")
print(f"L_F/L_TF - 1 at Z=0.01: {deviation_1:.3e}")
print(f"L_F/L_TF - 1 at Z=0.02: {deviation_2:.3e}")
print(f"sigma_tr, Friedel: {transport_section(kf, delta_f):.4f} bohr^2")
print(f"sigma_tr, TF: {transport_section(kf, delta_tf):.4f} bohr^2")
print(f"friction Q, Friedel: {q_f:.5f} a.u.")
print(f"friction Q, TF phase shifts: {q_tf:.5f} a.u.")
print(f"friction Q, TF first order: {q_born:.5f} a.u.")
print(f"TF/Friedel friction ratio: {q_tf / q_f:.4f}")
print(f"electronic stopping, Friedel: {stopping_f:.2f} eV/nm")
print(f"electronic stopping, TF: {stopping_tf:.2f} eV/nm")
cross_section = stopping_f / atom_density_nm * 10
print(f"Friedel cross-section: {cross_section:.2f} eV/(10^15 atoms/cm2)")
print("Z; L_Friedel (bohr); Q_Friedel (a.u.); Q_TF (a.u.)")
for charge in (1, 3, 5, 7, 9):
    length = friedel_length(charge, kf)
    qf_row = friction(kf, phase_shifts(kf, charge, length)[0])
    qt_row = friction(kf, phase_shifts(kf, charge, length_tf)[0])
    print(f"{charge}; {length:.5f}; {qf_row:.5f}; {qt_row:.5f}")
print(f"finite-speed stopping: {finite_force * FORCE_EV_NM:.2f} eV/nm")
print(f"finite-speed/linear ratio: {finite_force/(q_f*speed):.4f}")
print(f"other shape length: {length_shape:.5f} bohr")
print(f"other shape stopping: {q_shape*speed*FORCE_EV_NM:.2f} eV/nm")
for density_factor, q_changed in density_results:
    print(f"stopping at density x {density_factor:.1f}: "
          f"{q_changed * speed * FORCE_EV_NM:.2f} eV/nm")
print(f"nuclear reduced energy: {epsilon:.5f}")
print(f"nuclear stopping: {nuclear_force * FORCE_EV_NM:.2f} eV/nm")
thermal_ratio = const.k * 300 / const.e / (fermi_energy * HARTREE_EV)
print(f"kT/EF at 300 K: {thermal_ratio:.3e}")
print("tests ok")
```

Running it gives:

```
W lattice constant, rough input: 0.316 nm
valence electrons per W atom: 6
atomic density: 63.38 nm^-3
electron density: 0.05635 bohr^-3
density radius rs: 1.6181 bohr
Fermi wave number: 1.1861 bohr^-1
Fermi energy: 19.14 eV
N ion energy: 10.0 keV; mass: 14.0 u
N ion speed: 0.1697 a.u.; v/vF: 0.1431
Friedel length: 0.57487 bohr = 0.03042 nm
TF length: 0.81374 bohr = 0.04306 nm
Friedel sum at Friedel length: 7.00000 e
Friedel sum at TF length: 11.67180 e
l; Friedel phase (rad); its charge (e); TF phase (rad)
0; 4.31198; 2.74509; 5.06029
1; 1.91208; 3.65180; 3.00855
2; 0.13939; 0.44371; 0.56201
3; 0.02571; 0.11459; 0.12544
4; 0.00562; 0.03222; 0.03748
5; 0.00130; 0.00908; 0.01220
bound radial levels for l=0,1,2: [2, 0, 0]
last retained Friedel term, l=16: 5.10e-09 e
variable-phase difference, l=0: 2.21e-09 rad
smoothed excess states per spin and m: l; box; phase
0; 1.37353; 1.37391
1; 0.60760; 0.60749
2; 0.04439; 0.04439
Friedel-sum slope: 22.3769 e/bohr
L_F/L_TF - 1 at Z=0.01: -8.617e-04
L_F/L_TF - 1 at Z=0.02: -1.725e-03
sigma_tr, Friedel: 21.5835 bohr^2
sigma_tr, TF: 19.4476 bohr^2
friction Q, Friedel: 1.44265 a.u.
friction Q, TF phase shifts: 1.29988 a.u.
friction Q, TF first order: 7.95151 a.u.
TF/Friedel friction ratio: 0.9010
electronic stopping, Friedel: 125.89 eV/nm
electronic stopping, TF: 113.44 eV/nm
Friedel cross-section: 19.86 eV/(10^15 atoms/cm2)
Z; L_Friedel (bohr); Q_Friedel (a.u.); Q_TF (a.u.)
1; 0.74115; 0.23418; 0.26115
3; 0.68301; 0.74327; 0.98049
5; 0.63843; 1.15448; 1.78188
7; 0.57487; 1.44265; 1.29988
9; 0.54191; 0.72791; 1.47151
finite-speed stopping: 125.69 eV/nm
finite-speed/linear ratio: 0.9984
other shape length: 0.37920 bohr
other shape stopping: 118.22 eV/nm
stopping at density x 0.5: 67.08 eV/nm
stopping at density x 1.5: 179.44 eV/nm
nuclear reduced energy: 0.13716
nuclear stopping: 153.94 eV/nm
kT/EF at 300 K: 1.351e-03
tests ok
```
